# Band edges from the Prüfer phase, and exponentially narrow bands: test program

```python
"""Band edges of a one-dimensional crystal from the Pruefer phase.

Equation (atomic units): -psi''/2 + V psi = E psi, V = V0 sin^2(pi x/a).
Pruefer variables: psi = r sin(theta), psi'/s = r cos(theta), s fixed.
Over one period z = psi'/s + i psi goes to A z + B conj(z), |A|^2-|B|^2 = 1.
mu = continuous argument of A, delta = arctan|B|.
Result under test: the phase advance has extremes mu -+ delta, and band n runs
from mu - delta = (n-1) pi to mu + delta = n pi. The trace of the period matrix
is D = 2 |A| cos(mu). A band much narrower than the gaps
beside it has width 4/|dD/dE|, up to small corrections, with the slope taken at
its centre. For a cell that starts at the bottom of its only well, with s equal
to the square root of the well frequency, 2 arctan(1/|B|)/(d mu/dE) gives the
same width. With a barrier origin this phase formula can be well off.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
DEPTH_EV = 20.0
DEPTH = DEPTH_EV / HARTREE
PI = np.pi


def well_frequency(a):
    return PI * np.sqrt(2 * DEPTH) / a


def potential(x, a):
    return DEPTH * np.sin(PI * x / a) ** 2


def pruefer_flow(theta0, energy, a, shift=0.0):
    """Phase and log-amplitude after one period, for arrays of starts."""
    n = len(theta0)
    s = np.sqrt(well_frequency(a))

    def rhs(x, y):
        sine, cosine = np.sin(y[:n]), np.cos(y[:n])
        q = 2 * (energy - potential(x + shift, a)) / s
        return np.concatenate((s * cosine**2 + q * sine**2,
                               (s - q) * sine * cosine))

    start = np.concatenate((theta0, np.zeros(n)))
    sol = solve_ivp(rhs, (0, a), start, method="DOP853",
                    rtol=1e-13, atol=1e-13)
    assert sol.success
    return sol.y[:n, -1], sol.y[n:, -1]


def phase_data(energy, a, shift=0.0):
    """Return mu, ln|A|, ln|B| from two phase integrations per energy."""
    energy = np.atleast_1d(np.asarray(energy, dtype=float))
    n = len(energy)
    starts = np.concatenate((np.zeros(n), np.full(n, PI / 2)))
    theta, log_r = pruefer_flow(starts, np.tile(energy, 2), a, shift)
    advance1, advance2 = theta[:n], theta[n:] - PI / 2
    top = np.maximum(log_r[:n], log_r[n:])
    w1 = np.exp(log_r[:n] - top)
    w2 = np.exp(log_r[n:] - top) * np.exp(1j * (advance2 - advance1))
    mu = advance1 + np.angle(w1 + w2)
    log_a = top + np.log(np.abs(w1 + w2) / 2)
    log_b = top + np.log(np.abs(w1 - w2) / 2)
    return mu, log_a, log_b


def solve_levels(signs, levels, upper, a):
    """Solve mu + sign*delta = level by repeated subdivision of brackets."""
    signs, levels = np.array(signs, float), np.array(levels, float)
    rows = np.arange(len(signs))
    lo, hi = np.zeros(len(signs)), np.full(len(signs), float(upper))
    fractions = np.linspace(0, 1, 17)
    for _ in range(13):
        grid = lo[:, None] + (hi - lo)[:, None] * fractions
        inner = grid[:, 1:-1]
        mu, _, log_b = phase_data(inner.ravel(), a)
        mu = mu.reshape(inner.shape)
        delta = np.arctan(np.exp(log_b)).reshape(inner.shape)
        below = mu + signs[:, None] * delta < levels[:, None]
        k = below.sum(axis=1)
        lo, hi = grid[rows, k], grid[rows, k + 1]
    return (lo + hi) / 2


def states_per_cell(mu, log_a):
    half_trace = np.exp(log_a) * np.cos(mu)
    m = np.floor(mu / PI)
    sign = np.where(m % 2 == 0, 1.0, -1.0)
    in_band = m + np.arccos(np.clip(sign * half_trace, -1, 1)) / PI
    return np.where(np.abs(half_trace) > 1, np.round(mu / PI), in_band)


def linear_cell(energy, a):
    """Two real solutions over a period, and integral of the odd one squared."""
    def rhs(x, y):
        f = 2 * (potential(x, a) - energy)
        return [y[1], f * y[0], y[3], f * y[2], y[2] ** 2]
    sol = solve_ivp(rhs, (0, a), [1.0, 0.0, 0.0, 1.0, 0.0], method="DOP853",
                    rtol=1e-13, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


def trace(energy, a):
    y = linear_cell(energy, a)
    return y[0] + y[3]


def stencil_slope(values, h):
    return (values[0] - 8 * values[1] + 8 * values[2] - values[3]) / (12 * h)


OFFSETS = np.array([-2.0, -1.0, 1.0, 2.0])


def plane_wave_levels(k_fraction, a, cutoff=20):
    """Levels at k = k_fraction * 2 pi / a by diagonalization."""
    m = np.arange(-cutoff, cutoff + 1)
    diagonal = 2 * PI**2 * (m + k_fraction) ** 2 / a**2 + DEPTH / 2
    return eigh_tridiagonal(diagonal, np.full(2 * cutoff, -DEPTH / 4),
                            eigvals_only=True)


def precise_lowest(zone_edge, a, cutoff=50):
    """Lowest level at k = 0 or pi/a with 60 digits (Rayleigh iteration)."""
    k = mp.mpf(1) / 2 if zone_edge else mp.mpf(0)
    d = [2 * mp.pi**2 * (m + k) ** 2 / mp.mpf(a) ** 2 + mp.mpf(DEPTH) / 2
         for m in range(-cutoff, cutoff + 1)]
    off = -mp.mpf(DEPTH) / 4
    n = len(d)
    _, vec = eigh_tridiagonal(np.array([float(v) for v in d]),
                              np.full(n - 1, float(off)),
                              select="i", select_range=(0, 0))
    x = [mp.mpf(float(v)) for v in vec[:, 0]]

    def rayleigh(v):
        top = sum(d[i] * v[i] ** 2 for i in range(n))
        top += 2 * off * sum(v[i] * v[i + 1] for i in range(n - 1))
        return top / sum(c * c for c in v)

    guess = rayleigh(x)
    pivot, rhs = [d[0] - guess], [x[0]]
    for i in range(1, n):
        factor = off / pivot[-1]
        pivot.append(d[i] - guess - factor * off)
        rhs.append(x[i] - factor * rhs[-1])
    y = [mp.mpf(0)] * n
    y[-1] = rhs[-1] / pivot[-1]
    for i in range(n - 2, -1, -1):
        y[i] = (rhs[i] - off * y[i + 1]) / pivot[i]
    return rayleigh(y)


mp.mp.dps = 60
a6 = 6.0 / BOHR
print(f"Model: V0 = {DEPTH_EV:.1f} eV; band table for a = {a6*BOHR:.1f} angstrom")
print(f"Zone-edge free energy pi^2/(2a^2) = {PI**2/(2*a6**2)*HARTREE:.5f} eV")
print(f"Harmonic well quantum = {well_frequency(a6)*HARTREE:.5f} eV")

# Extremes of the phase advance, by brute force over starting phases.
for e_ev in (15.0, 22.0):
    starts = np.arange(720) * PI / 720
    end, _ = pruefer_flow(starts, np.full(720, e_ev / HARTREE), a6)
    mu, log_a, log_b = phase_data(e_ev / HARTREE, a6)
    delta = np.arctan(np.exp(log_b[0]))
    assert abs((end - starts).max() - mu[0] - delta) < 1e-3  # sampling error
    assert abs((end - starts).min() - mu[0] + delta) < 1e-3
    print(f"E = {e_ev:.1f} eV: mu = {mu[0]:.5f} rad, delta = {delta:.5f} rad, "
          f"|A| = {np.exp(log_a[0]):.4f}")

# Energy derivative of the phase against the norm integral.
e_test, h = 15.0 / HARTREE, 1e-3
ends, _ = pruefer_flow(np.zeros(4), e_test + h * OFFSETS, a6)
y = linear_cell(e_test, a6)
s6 = np.sqrt(well_frequency(a6))
norm_formula = 2 * s6 * y[4] / (s6**2 * y[2] ** 2 + y[3] ** 2)
numeric = stencil_slope(ends, h)
assert norm_formula > 0 and abs(numeric / norm_formula - 1) < 1e-5
print(f"d theta/dE at 15 eV, theta0 = 0: difference {numeric/HARTREE:.6f}, "
      f"integral {norm_formula/HARTREE:.6f} rad/eV")

# Trace from the linear equation against 2|A|cos(mu).
for e_ev in (3.0, 9.0, 15.0, 25.0):
    mu, log_a, _ = phase_data(e_ev / HARTREE, a6)
    size = 2 * np.exp(log_a[0])
    assert abs(trace(e_ev / HARTREE, a6) - size * np.cos(mu[0])) < 1e-8 * size

# Band edges against plane-wave diagonalization.
bands = 5
signs = [-1] * bands + [1] * bands
levels = [PI * n for n in range(bands)] + [PI * n for n in range(1, bands + 1)]
upper = DEPTH + (bands + 1) ** 2 * PI**2 / (2 * a6**2)
edges = solve_levels(signs, levels, upper, a6) * HARTREE
centre_zone = plane_wave_levels(0.0, a6)[:bands] * HARTREE
edge_zone = plane_wave_levels(0.5, a6)[:bands] * HARTREE
bottoms = np.minimum(centre_zone, edge_zone)
tops = np.maximum(centre_zone, edge_zone)
worst = max(abs(edges[:bands] - bottoms).max(), abs(edges[bands:] - tops).max())
assert worst < 1e-8
for n in range(bands):
    print(f"Band {n+1}: bottom {edges[n]:.6f} eV, top {edges[bands+n]:.6f} eV, "
          f"width {edges[bands+n]-edges[n]:.6f} eV")
print(f"Largest edge difference from plane waves = {worst:.1e} eV")

# Monotonicity and counting of states on a finite ring.
scan = np.linspace(0.5, 35.0, 139) / HARTREE
mu, log_a, log_b = phase_data(scan, a6)
delta = np.arctan(np.exp(log_b))
rho = states_per_cell(mu, log_a)
assert np.all(np.diff(mu - delta) > 0) and np.all(np.diff(mu + delta) > 0)
assert np.all(np.diff(rho) > -1e-9)
ring = 60
ring_levels = np.concatenate([plane_wave_levels(j / ring, a6)
                              for j in range(-ring // 2, ring // 2)])
counts = np.array([(ring_levels < e).sum() for e in scan])
ring_error = np.abs(counts - ring * rho).max()
assert ring_error <= 1 + 1e-6
print(f"Ring of {ring} cells: largest |count - cells*rho| = {ring_error:.4f}")

# Rotation number from repeated periods.
sample_ev = np.array([3.0, 9.0, 12.0, 17.0, 22.0, 30.0])
mu, log_a, _ = phase_data(sample_ev / HARTREE, a6)
rho = states_per_cell(mu, log_a)
theta, periods = np.full(len(sample_ev), 0.3), 25
for _ in range(periods):
    theta, _ = pruefer_flow(theta, sample_ev / HARTREE, a6)
assert np.all(np.abs(theta - 0.3 - periods * PI * rho) <= PI + 1e-8)
for e_ev, r, t in zip(sample_ev, rho, theta):
    count = (ring_levels < e_ev / HARTREE).sum()
    print(f"E = {e_ev:.1f} eV: rho = {r:.5f}, {periods}-period mean "
          f"{(t-0.3)/(periods*PI):.5f}, ring count {count}")

# Exponentially narrow lowest band for growing period.
print("Lowest band as the period grows:")
for a_ang in (6.0, 12.0, 24.0, 36.0):
    a = a_ang / BOHR
    omega = well_frequency(a)
    low, high = precise_lowest(False, a), precise_lowest(True, a)
    width_ref = float(high - low)
    centre_ref = float((high + low) / 2)
    bottom, centre, top = solve_levels([-1, 0, 1], [0, PI / 2, PI], DEPTH, a)
    centre_trace = brentq(trace, 0.0, omega, args=(a,), xtol=1e-17, rtol=1e-15)
    h = 0.002 * omega
    mu_slope = stencil_slope(phase_data(centre + h * OFFSETS, a)[0], h)
    _, log_a, log_b = phase_data(centre, a)
    width_phase = 2 * np.arctan(np.exp(-log_b[0])) / mu_slope
    d_values = [trace(centre_trace + h * o, a) for o in OFFSETS]
    d_slope = stencil_slope(d_values, h)
    width_trace = 4 / abs(d_slope)
    subtracted = top - bottom
    tolerance = 1e-3 if a_ang < 10 else 1e-5  # linearization of a wider band
    assert abs(width_phase / width_ref - 1) < tolerance
    assert abs(width_trace / width_ref - 1) < tolerance
    error_phase = abs(centre - centre_ref) * HARTREE
    error_trace = abs(centre_trace - centre_ref) * HARTREE
    if a_ang > 10:  # the wide band has a centre defined only to order width^2
        assert error_phase < 1e-9 and error_trace < 1e-9
    if a_ang == 12.0:
        assert abs(subtracted / width_ref - 1) < 1e-2
    if a_ang == 36.0:
        assert np.spacing(centre) > width_ref
        assert abs(subtracted - width_ref) > 0.9 * width_ref
    print(f"a = {a_ang:.0f} angstrom: centre {centre_ref*HARTREE:.8f} eV, "
          f"reference width {width_ref*HARTREE:.6e} eV")
    print(f"  width: phase {width_phase*HARTREE:.6e}, trace slope "
          f"{width_trace*HARTREE:.6e}, subtraction {subtracted*HARTREE:.3e} eV")
    print(f"  centre error: phase {error_phase:.1e}, trace {error_trace:.1e} eV")
    print(f"  slopes: mu {mu_slope/HARTREE:.5f} rad/eV, "
          f"D {d_slope/HARTREE:.4e} 1/eV; |A| = {np.exp(log_a[0]):.4e}")
    print(f"  float spacing (hartree) / width = {np.spacing(centre)/width_ref:.2e}")
    if a_ang == 6.0:
        h = width_ref / 50
        shifted = phase_data(centre + h * OFFSETS, a, shift=a / 2)[0]
        barrier_slope = stencil_slope(shifted, h)
        _, barrier_log_a, _ = phase_data(centre, a, shift=a / 2)
        product_well = np.exp(log_a[0]) * mu_slope
        product_barrier = np.exp(barrier_log_a[0]) * barrier_slope
        assert abs(product_barrier / product_well - 1) < 1e-3
        assert barrier_slope > 10 * mu_slope
        print(f"  barrier origin: mu slope {barrier_slope/HARTREE:.3f} rad/eV, "
              f"|A| = {np.exp(barrier_log_a[0]):.4f}")

# Two narrow bands between two samples: equal trace signs, different counts.
a12 = 12.0 / BOHR
pair = np.array([0.1, 1.9]) * well_frequency(a12)
d_pair = [trace(e, a12) for e in pair]
mu, log_a, _ = phase_data(pair, a12)
rho = states_per_cell(mu, log_a)
assert min(d_pair) > 2 and rho[0] == 0 and rho[1] == 2
print(f"a = 12 angstrom, E = {pair[0]*HARTREE:.3f} and {pair[1]*HARTREE:.3f} eV: "
      f"D = {d_pair[0]:.3e}, {d_pair[1]:.3e}; rho = {rho[0]:.0f}, {rho[1]:.0f}")

# A trace beyond the double-precision range, with finite phase data.
a_long, e_long = 600.0 / BOHR, 0.5 / HARTREE
mu, log_a, _ = phase_data(e_long, a_long)
log_trace = log_a[0] + np.log(2 * abs(np.cos(mu[0])))
log_limit = np.log(np.finfo(float).max)
assert np.isfinite(mu[0]) and log_trace > log_limit
print(f"a = {a_long*BOHR:.0f} angstrom, E = {e_long*HARTREE:.1f} eV: "
      f"mu = {mu[0]:.4f} rad, ln|D| = {log_trace:.2f}, limit {log_limit:.2f}")
print("checks complete")
```

It prints:

```
Model: V0 = 20.0 eV; band table for a = 6.0 angstrom
Zone-edge free energy pi^2/(2a^2) = 1.04453 eV
Harmonic well quantum = 9.14124 eV
E = 15.0 eV: mu = 5.49653 rad, delta = 1.44177 rad, |A| = 7.7719
E = 22.0 eV: mu = 10.32703 rad, delta = 0.85922 rad, |A| = 1.5313
d theta/dE at 15 eV, theta0 = 0: difference 0.165665, integral 0.165665 rad/eV
Band 1: bottom 4.284929 eV, top 4.297110 eV, width 0.012181 eV
Band 2: bottom 12.061722 eV, top 12.346474 eV, width 0.284752 eV
Band 3: bottom 17.659464 eV, top 19.659383 eV, width 1.999919 eV
Band 4: bottom 21.861594 eV, top 27.345277 eV, width 5.483684 eV
Band 5: bottom 27.745716 eV, top 36.603618 eV, width 8.857902 eV
Largest edge difference from plane waves = 2.1e-12 eV
Ring of 60 cells: largest |count - cells*rho| = 0.9841
E = 3.0 eV: rho = 0.00000, 25-period mean 0.01321, ring count 0
E = 9.0 eV: rho = 1.00000, 25-period mean 0.98991, ring count 60
E = 12.0 eV: rho = 1.00000, 25-period mean 1.03594, ring count 60
E = 17.0 eV: rho = 2.00000, 25-period mean 2.00792, ring count 120
E = 22.0 eV: rho = 3.10190, 25-period mean 3.11573, ring count 187
E = 30.0 eV: rho = 4.29703, 25-period mean 4.30673, ring count 257
Lowest band as the period grows:
a = 6 angstrom: centre 4.29101914 eV, reference width 1.218095e-02 eV
  width: phase 1.218081e-02, trace slope 1.218080e-02, subtraction 1.218e-02 eV
  centre error: phase 1.7e-05, trace 1.7e-05 eV
  slopes: mu 0.40762 rad/eV, D -3.2839e+02 1/eV; |A| = 4.0281e+02
  float spacing (hartree) / width = 6.20e-14
  barrier origin: mu slope 139.105 rad/eV, |A| = 1.1804
a = 12 angstrom: centre 2.21797794 eV, reference width 1.448721e-06 eV
  width: phase 1.448721e-06, trace slope 1.448721e-06, subtraction 1.449e-06 eV
  centre error: phase 6.0e-13, trace 5.5e-13 eV
  slopes: mu 0.79357 rad/eV, D -2.7611e+06 1/eV; |A| = 1.7396e+06
  float spacing (hartree) / width = 2.61e-10
a = 24 angstrom: centre 1.12609039 eV, reference width 2.635420e-14 eV
  width: phase 2.635420e-14, trace slope 2.635420e-14, subtraction 2.662e-14 eV
  centre error: phase 2.6e-14, trace 4.5e-15 eV
  slopes: mu 1.56843 rad/eV, D -1.5178e+14 1/eV; |A| = 4.8386e+13
  float spacing (hartree) / width = 7.16e-03
a = 36 angstrom: centre 0.75444515 eV, reference width 5.433781e-22 eV
  width: phase 5.433781e-22, trace slope 5.433781e-22, subtraction -4.343e-15 eV
  centre error: phase 1.3e-15, trace 3.9e-15 eV
  slopes: mu 2.34379 rad/eV, D -7.3614e+21 1/eV; |A| = 1.5704e+21
  float spacing (hartree) / width = 1.74e+05
a = 12 angstrom, E = 0.457 and 8.684 eV: D = 2.835e+07, 9.388e+03; rho = 0, 2
a = 600 angstrom, E = 0.5 eV: mu = 17.2665 rad, ln|D| = 831.73, limit 709.78
checks complete
```
